# Wannier centres of multiband insulators from unitary overlap loops

## Individual centres from a discrete loop

A calculation for a ferroelectric capacitor film may have to decide which oxygen layer carries the switched polarization. One way to decide is to divide the electrons of the filled bands into localized charges with definite positions. One phase per energy band gives the correct total but can assign it to the wrong layers. The matrix loop below gives the positions themselves, and its error law tells how many k points they need.

### What is being computed

Take an insulating crystal of independent electrons with period $a$ along $z$. In three dimensions the transverse wavevector is held fixed, and the results are hybrid Wannier centres, which may depend on it. A group of $J$ filled bands is separated by a gap from all other bands at every $k$. Bands inside the group may touch or cross.

Write the Bloch states as $\psi_{nk}=e^{ikz}u_{nk}$, with $u_{nk}$ periodic in $z$. Let $P$ project onto the group and $Q=1-P$. The desired positions are the eigenvalues of $PzP$.

These eigenvalues are the centres of the most compact functions the group allows. For orthonormal Wannier functions $w_n$, insert $1=P+Q$ between the two factors of $z$ in $\langle z^2\rangle$. The spread per cell is

$$
\Omega=\sum_n\left(\langle z^2\rangle_n-\langle z\rangle_n^2\right)
=\sum_n\langle w_n|zQz|w_n\rangle+\sum_n\sum_{m\ne n}|\langle w_m|z|w_n\rangle|^2 .
$$

Here $n$ runs over one cell and $m$ over the whole crystal. The first sum is a trace per cell. Moving the origin adds a constant to $z$, which drops out because $QP=0$, so this trace does not depend on the choice of Wannier functions. The second sum is nonnegative and vanishes for eigenfunctions of $PzP$. They therefore minimize the spread along $z$.

### From position to a loop

Since the group is isolated, its states can be carried smoothly across the zone. Any unitary mismatch at the end can be written $e^{i\theta}$, with $\theta$ Hermitian, and removed by spreading its inverse evenly over $k$. Hence a smooth gauge exists with $\psi_{n,k+2\pi/a}=\psi_{nk}$.

In this gauge form the packet $|f\rangle=\sum_n\int dk\,f_n(k)e^{ikz}|u_{nk}\rangle$, with periodic $f_n$. Use $ze^{ikz}=-i\partial_k e^{ikz}$ and integrate by parts. The boundary terms cancel by periodicity, leaving

$$
z|f\rangle=\int dk\,e^{ikz}\,i\partial_k\sum_n f_n|u_n\rangle .
$$

Projection onto the group gives

$$
(PzPf)_n=i f_n'+\sum_m A_{nm}f_m,\qquad A_{nm}=i\langle u_n|\partial_ku_m\rangle .
$$

The eigenvalue equation $if'+Af=xf$ becomes $f'=i(A-x)f$. Let $T(k)$ solve $T'=iAT$ with $T(0)=1$. Then $f(k)=e^{-ixk}T(k)f(0)$, and periodicity over $2\pi/a$ requires

$$
T(2\pi/a)f(0)=e^{2\pi ix/a}f(0).
$$

$T$ is unitary because $A$ is Hermitian. Its $J$ eigenvalues give $J$ centres per cell, and adding $a$ to any $x$ gives another solution, the same function in the next cell.

### The algorithm

Choose $k_s=sh$, with $h=2\pi/(Na)$ and $s=0,\ldots,N-1$. Let the columns of $U_s$ be the $J$ periodic functions $u_{nk_s}$ in any orthonormal basis of the group. Close the loop with

$$
U_N=e^{-2\pi iz/a}U_0,
$$

because $\psi$ is unchanged after one reciprocal period while $e^{ikz}$ gains a factor. In a plane-wave basis this shifts the coefficients by one reciprocal vector. In an orbital basis with diagonal position it multiplies component $i$ by $e^{-2\pi iz_i/a}$. The Hamiltonian must then give every hopping between $i$ and $j$ the phase $e^{ik(z_j-z_i)}$, or the last link is inconsistent with the others.

For each link compute

$$
M_s=U_s^\dagger U_{s+1}=L_s\Sigma_sR_s^\dagger,\qquad F_s=L_sR_s^\dagger,
$$

then form $W=F_0F_1\cdots F_{N-1}$, find its eigenvalues $\lambda_n$, and set

$$
x_n=-\frac{a}{2\pi}\arg\lambda_n\pmod a .
$$

The unitary factor is unique when no singular value vanishes. Indeed $M^\dagger M=R\Sigma^2R^\dagger$, so $M(M^\dagger M)^{-1/2}=L\Sigma R^\dagger R\Sigma^{-1}R^\dagger=LR^\dagger$, whichever singular vectors were chosen.

The arbitrary bases also drop out. Under $U_s\to U_sV_s$, with $V_s$ unitary, $M_s\to V_s^\dagger M_sV_{s+1}$ and $F_s$ changes in the same way. The inner factors cancel in the product. The closing rule gives $V_N=V_0$, so $W\to V_0^\dagger WV_0$ and its eigenvalues are unchanged.

Isolated orbitals fix the sign. If $u_j$ has the single component $e^{-ikz_j}$, every link is diagonal with entries $e^{-ihz_j}$. The product is $e^{-iNhz_j}=e^{-2\pi iz_j/a}$, and $x_j=z_j$ modulo $a$ for every $N$. In this point-orbital basis, mesh error therefore requires Wannier functions that extend over several sites. In a continuous basis, an asymmetric function on one site can also give an error.

### Error of one link

Expand the two ends of a link about its midpoint, where $U$ and its derivatives are evaluated:

$$
U_\pm=U\pm\frac h2U'+\frac{h^2}{8}U''+O(h^3).
$$

Multiplication gives

$$
\begin{aligned}
U_-^\dagger U_+={}&1+\frac h2(U^\dagger U'-U'^\dagger U)\\
&+h^2\left[\frac18(U^\dagger U''+U''^\dagger U)-\frac14U'^\dagger U'\right]+O(h^3).
\end{aligned}
$$

Differentiating $U^\dagger U=1$ once gives $U'^\dagger U=-U^\dagger U'$, so the linear term is $hU^\dagger U'=-ihA$. Differentiating twice gives $U^\dagger U''+U''^\dagger U=-2U'^\dagger U'$, so the bracket equals $-\frac12U'^\dagger U'$. Inserting $P+Q$ splits this product:

$$
U'^\dagger U'=A^2+g,\qquad g=U'^\dagger QU' .
$$

Therefore

$$
M=1-ihA-\frac{h^2}{2}A^2-\frac{h^2}{2}g+O(h^3)
=e^{-ihA}\left(1-\frac{h^2}{2}g\right)+O(h^3).
$$

The first factor is transport within the group. The second is the loss of overlap because the filled space itself turns. Since $M^\dagger M=1-h^2g+O(h^3)$, its inverse square root is $1+h^2g/2+O(h^3)$, and $F=e^{-ihA}+O(h^3)$. Exact transport across the link, $E_s$, also equals the midpoint exponential to this order. Hence $\|F_s-E_s\|\le Ch^3$ for smooth states.

The ordered product of the $E_s$ is $T(2\pi/a)^\dagger$: earlier links stand on the left in $W$ and on the right in $T$, and the exponents have opposite signs. This gives the eigenvalues $e^{-2\pi ix/a}$ used above.

### Error of the centres

Replace the factors $F_s$ by $E_s$ one at a time. Each replacement changes the product by at most $Ch^3$, since the other factors are unitary and have norm one. Thus

$$
\|W-T^\dagger\|\le NCh^3=O(N^{-2}).
$$

Let $\mu$ be an eigenvalue of $W$ with unit vector $v$. Then $\|(T^\dagger-\mu)v\|\le NCh^3$. Because $T^\dagger$ has orthogonal eigenvectors, the left side is at least the distance from $\mu$ to its nearest eigenvalue. The roles can be exchanged, and continuity preserves multiplicities, so all centres converge as $N^{-2}$.

For separated centres the next correction is of order $N^{-4}$. Reversing a link replaces $F$ by $F^\dagger=F^{-1}$, so a backward step undoes a forward one. The discrete product is transport by a modified connection $A+h^2B_2+h^3B_3+\cdots$, and reversal leaves this connection unchanged. Its odd powers must vanish. The extrapolation $(4x_{2N}-x_N)/3$ consequently removes the leading error.

### What the singular-value factor does

Suppose the raw matrices $M_s$ are multiplied instead. Moving every loss factor to the right gives

$$
\prod_sM_s=T^\dagger\left(1-\frac h2G\right)+O(h^2),\qquad
G=h\sum_sK_s^\dagger g_sK_s,
$$

where $K_s$ is the unitary transport over the later links. $G$ is Hermitian. For a nondegenerate eigenvector $w$ of $T^\dagger$, first-order perturbation theory multiplies the eigenvalue by $1-\frac h2\langle w|G|w\rangle$. This factor is real, so it changes the modulus and not the phase. Raw phases of separated centres therefore also converge as $N^{-2}$, once $N$ is large enough that $\frac h2\|G\|$ is small compared with the spacing of the eigenvalues of $T^\dagger$. For nearly equal centres this can require a much finer mesh than the unitary product needs.

The total phase is the same in both products at every $N$. Since $\det M_s=\det F_s\det\Sigma_s$ and $\det\Sigma_s>0$, the determinants have equal arguments. For $J=1$ the two methods give identical centres. For several bands the unitary factor provides eigenvalues of unit modulus and orthogonal eigenvectors at finite $N$. It does not guarantee a smaller error.

### When the links fail

To see what controls $g$, differentiate $(H_k-E_n)u_n=0$ and project on a state $c$ outside the group:

$$
\langle u_c|u_n'\rangle=\frac{\langle u_c|H_k'|u_n\rangle}{E_n-E_c}.
$$

Only energy differences between the group and the bands outside it enter $g$. A small gap to an outside band can demand a fine mesh, while a crossing within the group does not. If the outer gap closes, the group can lose its smoothness, and the error law is no longer guaranteed. A singular value near zero warns that neighbouring filled spaces are almost orthogonal in some direction. The mesh should then be refined or the choice of bands reconsidered.

### Two oxygens in a polar chain

The example is a model in the regime of ferroelectric HfO$_2$. Each period $a=0.25$ nm contains one cation orbital M at $z=0$ and two oxygen $p_z$ orbitals, with area $S=0.125$ nm$^2$ per chain. The cation level lies 6 eV above the oxygen levels and the oxygen-oxygen hopping is $-0.2$ eV. Both oxygens start at 0.125 nm. The polar oxygen O1 moves to 0.075 nm, while the spacer O2 stays fixed. Cation-oxygen hopping varies with bond length and direction: for displaced O1 it is $-1.7831$ eV to the lower cation and $1.2984$ eV to the upper one. Two bands are filled, and the gap is 5.84 eV.

With $N=8$ the eigenvalue phases are $-1.88175$ and $3.14005$ rad. The first gives

$$
x_1=\frac{0.25\times1.88175}{2\pi}=0.07487\ \text{nm}.
$$

The second gives $-0.124939$ nm, which becomes $0.125061$ nm after adding one period. The smallest singular value is 0.9689, so the links are well conditioned.

An independent reference comes from diagonalizing $PzP$ in an open chain of 60 cells, without k points. Its middle cell has centres at $0.0750201$ and $0.1250741$ nm. The largest loop errors relative to these values are:

| $N$ | unitary (nm) | raw (nm) |
|---:|---:|---:|
| 8 | $1.48\times10^{-4}$ | $9.07\times10^{-5}$ |
| 32 | $9.35\times10^{-6}$ | $5.66\times10^{-6}$ |
| 128 | $5.85\times10^{-7}$ | $3.54\times10^{-7}$ |
| 256 | $1.46\times10^{-7}$ | $8.85\times10^{-8}$ |

From 128 to 256 points both errors fall by a factor 4.000. Extrapolation from 400 and 800 points agrees with the chain within $10^{-13}$ nm. For a mesh error of $10^{-6}$ nm in this model, the unitary column gives $N\approx8\sqrt{148}\approx97.3$, so 98 points are needed.

The raw product has the smaller maximum error here. At $N=8$ the unitary errors are about $-1.48\times10^{-4}$ and $-0.13\times10^{-4}$ nm. The raw errors must have the same sum, about $-1.6\times10^{-4}$ nm, but are shared more evenly. The raw eigenvalues have moduli 0.9487 and 0.9644, the shrinkage that the unitary factors remove. The ranking reverses when the centres lie close together. With O1 moved by only 0.005 nm, the errors at $N=16$ are $4.5\times10^{-6}$ nm (unitary) and $2.1\times10^{-4}$ nm (raw). With O1 moved by 0.0005 nm, the raw error stays above $2\times10^{-4}$ nm up to $N=64$, while the unitary error falls as $N^{-2}$ from $4.5\times10^{-7}$ nm at $N=16$.

### Why separate band phases mislead

Treating each energy band as its own loop gives 0.10000 and 0.10010 nm. Their sum agrees with that of the true centres to the printed accuracy, but neither number locates an oxygen.

The reason appears when the cation is ignored. Two equal oxygen levels coupled by a hopping have band states with components $(e^{-ikz_1},\pm e^{-ikz_2})/\sqrt2$. For either sign,

$$
i\langle u|u'\rangle=\frac{z_1+z_2}{2}=0.100\ \text{nm}.
$$

In this two-level picture each band is shared equally by both oxygens, and its phase reports their mean position. The full model behaves this way at the chosen oxygen-oxygen hopping of $-0.2$ eV, where O1 holds 45 to 55% of the oxygen weight of the lower band at every $k$. It is not a general rule: at $-0.01$ eV the band phases give 0.0746 and 0.1255 nm, and at $+0.2$ eV about 0.22 and 0.23 nm. The matrix loop retains the elements between bands and separates sites at different heights: here the two eigenfunctions of $PzP$ have weights 0.94 on O1 and 0.92 on O2.

It also works where a band-by-band loop is ill defined. Move both oxygens to 0.075 nm and reverse the sign of their hopping. The odd combination of oxygens then decouples from the cation and stays at $-0.2$ eV. The even combination starts above it at $k=0$, where the cation couplings nearly cancel, and is pushed below it at the zone edge, where they add. Their different symmetry allows a crossing. The loop gives 0.075000 and 0.075222 nm, in agreement with the open chain within the tested $10^{-8}$ nm. These two centres belong to the odd and even combinations, each with equal weight on both oxygens. Centres along $z$ cannot be assigned to atoms or layers that sit at the same height.

### Reading the polarization

The cation has charge $+4e$, the oxygen cores are neutral in this count, and each centre carries two electrons. With the cation fixed,

$$
\Delta P=-\frac{2e}{Sa}\sum_n\Delta x_n .
$$

The centres must be followed continuously, because shifting one by $a$ changes $P$ by the quantum $2e/S=256.35$ µC/cm$^2$. The initial sum is $0.25$ nm and the final sum is $0.2000942$ nm, so

$$
\Delta P=256.35\times\frac{0.0499058}{0.25}=51.17\ \text{µC/cm}^2 .
$$

The dipole added by one more cell of the open chain gives the same value. The polar oxygen contributes 51.25 and the spacer $-0.08$ µC/cm$^2$. Band-by-band phases would have assigned nearly equal shares. The split itself largely reflects the setup, in which only O1 moves and its effective charge stays near $-2e$; it is not a result for HfO$_2$.

Rigid charges of $-2e$ would give 51.27 µC/cm$^2$. This closeness does not mean weak hybridization. In second-order perturbation theory, the O1 function acquires weight $(t/6\ \text{eV})^2$ on each neighbouring cation and its centre moves by

$$
\frac{1.7831^2(-0.075)+1.2984^2(0.175)}{6^2}\approx0.0016\ \text{nm}.
$$

The spacer contributes zero at this order by symmetry. The computed sum of centres exceeds the sum of oxygen positions by only 0.00009 nm, so effects beyond second order cancel most of this shift at these parameters. The hopping is too strong here for the second-order estimate to be reliable.

### Model and material

The gap and polarization are set mainly by the chosen cation level, charges and displacement, so they do not test the model. They are comparable with rough values for polar HfO$_2$: a gap of 5 to 6 eV and a calculated single-crystal polarization near 50 µC/cm$^2$. A film can show a smaller value. The model assumes one domain with its polar axis along the field. If grain axes were random and every grain chose the nearer polar direction, the mean projection would be $\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=1/2$, reducing 51 to about 26 µC/cm$^2$. Nonpolar grains and pinned domains would reduce it further.

Among the electronic changes tried, with other settings fixed, the largest comes from position matrix elements between neighbouring orbitals. A rough value of 0.01 nm, taken positive where the hopping to the upper cation is positive, changes $P$ by $-2.06$ µC/cm$^2$, about 4% of $P$. The opposite sign would raise $P$ by the same amount, because the sum of the centres is linear in these elements. Lowering the cation level by 1 eV, raising the hopping by 20%, or reversing the oxygen-oxygen hopping changes it by 0.20, 0.21 and 0.09 µC/cm$^2$. None of these changes replaces an average over the transverse wavevector.

At 2 MV/cm the electronic response adds 0.135 µC/cm$^2$. A rough optical dielectric constant of 4 would imply $3\varepsilon_0$ times the field, about 0.53 µC/cm$^2$, so the model with diagonal position is too stiff. This number is sensitive to the intersite position element above: values of $+0.01$ and $-0.01$ nm change the response to 0.06 and 0.25 µC/cm$^2$. The potential-energy drop across a 10 nm film is 2.0 eV, below the gap, so direct tunnelling between bulk valence and conduction bands has no final state at equal energy. Leakage from contacts or traps is not excluded. The field is 0.4 of a rough breakdown field of 5 MV/cm.

At 358 K the carrier factor $e^{-E_g/2k_BT}$ is about $10^{-41}$. A rough 40 meV oxygen vibration has an rms amplitude of 0.0076 nm and, treated as a uniform motion of O1, changes the mean polarization by $-0.04$ µC/cm$^2$. Other orbitals, self-consistent screening and defects remain outside the model. These physical uncertainties far exceed the mesh error: going from 200 to 400 points changes $P$ by $2\times10^{-4}$ µC/cm$^2$. The remaining values are in the numerical output.

## Table of computed values

```
period 0.25 nm, area per chain 0.125 nm^2
cation level 6.0 eV, hopping scale 3.0 eV, O-O -0.2 eV
transverse offset 0.1768 nm, bond length 0.2165 nm
O1 at 0.075 nm, O2 at 0.125 nm, M at 0 nm
O1 hoppings: lower M -1.7831 eV, upper M 1.2984 eV
O2 hoppings: lower M -1.7321 eV, upper M 1.7321 eV
band gap 5.840 eV
least separation of filled bands 0.4006 eV
open-chain centres 0.0750201, 0.1250741 nm
their shift from 40 to 60 cells 7.1e-15 nm
N=8 smallest singular value 0.9689
N=8 eigenvalue phases -1.88175, 3.14005 rad
N=8 centres 0.074873, 0.125061 nm
N=8 raw-product moduli 0.9487, 0.9644
largest centre error (nm): N, unitary, raw
     8  1.475e-04  9.069e-05
    16  3.729e-05  2.265e-05
    32  9.349e-06  5.662e-06
    64  2.339e-06  1.415e-06
   128  5.848e-07  3.539e-07
   256  1.462e-07  8.847e-08
error ratio 128/256: unitary 4.000, raw 4.000
extrapolated loop minus chain 9.1e-14 nm
change under random gauge 2.8e-17 nm
band-by-band: lower 0.10000, upper 0.10010 nm
crossing case: least separation on grid 5.9e-04 eV
crossing case centres 0.075000, 0.075222 nm
O1 shift -0.000 nm: centres 0.12500, 0.12500 nm
O1 shift -0.025 nm: centres 0.09955, 0.12506 nm
O1 shift -0.050 nm: centres 0.07502, 0.12507 nm
polarization: loop 51.173, chain dipole 51.173 uC/cm2
parts: polar O 51.249, spacer O -0.076 uC/cm2
rigid O(2-) estimate 51.270 uC/cm2
mean effective charge of O1 -1.996 e
polarization quantum 256.35 uC/cm2
P shift, N=200 to 400: -2.0e-04 uC/cm2
field 2 MV/cm: electronic P 0.135 uC/cm2
drop over 10 nm 2.0 eV, gap 5.840 eV
field / rough breakdown field (5 MV/cm) 0.40
358 K: carrier factor exp(-gap/2kT) 7.8e-42
O vibration (rough 40 meV mode): rms 0.0076 nm
  change of mean P -0.040 uC/cm2
intersite dipole 0.01 nm: P change -2.063 uC/cm2
cation level -1 eV: 0.198 uC/cm2
hopping +20%: 0.212 uC/cm2
O-O hopping reversed: 0.088 uC/cm2
```
